\section*{Exchange Contribution to the Spin Gap at Filling One, part 1}

(Sections cited here and not found follow in the second part.)

\section{The ideal layer: statement and proof}

\subsection{The form fixed by dimensions}

Consider electrons confined to a plane in a perpendicular magnetic field of magnitude $B$, all in the lowest Landau level. Their kinetic energy is then the same constant for every state, so the effective mass cannot enter the gap. The field supplies one length,
\begin{equation}
 l=\sqrt{\frac{\hbar}{eB}},
\end{equation}
and at filling one the density is tied to it, $n_0=1/(2\pi l^2)$. If the interaction is $e^2/(4\pi\epsilon_0\epsilon_r r)$, it supplies one energy at that length,
\begin{equation}
 E_C=\frac{e^2}{4\pi\epsilon_0\epsilon_r l}. \label{eq:EC}
\end{equation}
The interaction part of a spin gap must therefore be $cE_C$, where $c$ is a pure number. It grows as $\sqrt B$, whereas the Zeeman energy grows as $B$. Dimensions cannot give $c$; the following theorem does.

\subsection{Assumptions and theorem}

The assumptions are these.
\begin{enumerate}
\item The layer has zero thickness, one valley, an isotropic mass and no disorder, and the temperature is zero.
\item The Hilbert space is restricted to the lowest Landau level, with both spins kept.
\item The interaction is the Coulomb law in a uniform medium of relative permittivity $\epsilon_r$.
\item A fixed background cancels the mean charge density of one filled spin level.
\item That level is filled with the spin of lower Zeeman energy, called $\uparrow$. The reversed spin $\downarrow$ costs $|g|\mu_BB$ more.
\end{enumerate}

Let $E(N)$ be the energy of the filled state. Let $E(N-1)$ be the energy after one $\uparrow$ electron is removed, and $E(N+1)$ that after one $\downarrow$ electron is added, with no other spin changed. The single-particle spin gap is
\begin{equation}
 \Delta=E(N+1)+E(N-1)-2E(N). \label{eq:def}
\end{equation}
The added electron and the hole belong to separate systems in this definition. In one large layer the same energy describes a pair so far apart that its attraction, about $E_Cl/R$ at separation $R\gg l$, is negligible.

\paragraph{Theorem.} Under these assumptions, in the limit of a large layer,
\begin{equation}
 \Delta=|g|\mu_BB+\sqrt{\frac{\pi}{2}}\,E_C. \label{eq:theorem}
\end{equation}
The second term is the exchange contribution.

From here on lengths are in units of $l$ and interaction energies in units of $E_C$, unless units are shown.

\subsection{Orbitals and projector}

Write $z=x+iy$ for the position in the plane, and let the field point along the negative normal. The electron has charge $-e$, so its kinetic momentum in units of $\hbar/l$ has the components
\begin{equation}
 \pi_x=-i\partial_x+\frac y2,\qquad \pi_y=-i\partial_y-\frac x2 .
\end{equation}
Their commutator is
\begin{equation}
 [\pi_x,\pi_y]=[-i\partial_x,-x/2]+[y/2,-i\partial_y]
 =\frac i2+\frac i2=i .
\end{equation}
Define $a=(\pi_x+i\pi_y)/\sqrt2$. Then
\begin{equation}
 a^\dagger a=\frac12\left(\pi_x^2+\pi_y^2+i[\pi_x,\pi_y]\right)
 =\frac12\left(\pi_x^2+\pi_y^2-1\right),
\end{equation}
and the kinetic energy is $\hbar\omega_c(a^\dagger a+1/2)$, with $\omega_c=eB/m^*$ and $m^*$ the effective mass. The lowest level satisfies $a\phi=0$. Since $\partial_x+i\partial_y=2\partial_{\bar z}$,
\begin{equation}
 \sqrt2\,a=-i\left(2\partial_{\bar z}+\frac z2\right).
\end{equation}
Put $\phi=f e^{-z\bar z/4}$. The derivative of the exponential contributes $-zf/2$, which cancels $zf/2$, so the condition becomes $\partial_{\bar z}f=0$. Thus $f$ is an analytic function of $z$. Its powers give the orbitals
\begin{equation}
 \phi_m(z)=\frac{z^m e^{-|z|^2/4}}{\sqrt{2\pi\,2^m m!}},\qquad m=0,1,2,\ldots \label{eq:orb}
\end{equation}
Different $m$ are orthogonal by the angular integral. The normalization follows from $2\pi\int_0^\infty r^{2m+1}e^{-r^2/2}dr=2\pi\,2^m m!$.

\paragraph{Lemma 1.} The projector on the lowest level has the kernel
\begin{equation}
 P(z,z')=\frac1{2\pi}\exp\left(\frac{z\bar z'}2-\frac{|z|^2}4-\frac{|z'|^2}4\right). \label{eq:P}
\end{equation}

\paragraph{Proof.} Sum the products $\phi_m(z)\overline{\phi_m(z')}$. The Gaussian factors and $1/2\pi$ are common, and the remaining sum is $\sum_m(z\bar z'/2)^m/m!=\exp(z\bar z'/2)$. This proves the lemma.

At $z=z'$ the kernel is $1/2\pi$, so the filled level has uniform density. Its squared modulus is
\begin{equation}
 |P(z,z')|^2=\frac1{(2\pi)^2}e^{-|z-z'|^2/2}, \label{eq:hole}
\end{equation}
because $\operatorname{Re}(z\bar z')-|z|^2/2-|z'|^2/2=-|z-z'|^2/2$.

\subsection{The exchange operator}

Exchange with the filled $\uparrow$ level acts on an $\uparrow$ orbital as
\begin{equation}
 (K\phi)(z)=-\int d^2z'\,\frac{P(z,z')\phi(z')}{|z-z'|}. \label{eq:K}
\end{equation}
The minus sign is that of the antisymmetric wave function.

\paragraph{Lemma 2.} Every lowest-level orbital obeys $K\phi=-\sqrt{\pi/2}\,\phi$.

\paragraph{Proof.} Let $\phi(z)=f(z)e^{-|z|^2/4}$, where $f$ is a polynomial. Set $z'=z+w$. The exponent in $P(z,z')\phi(z')$ is
\begin{align}
 &\frac{z\bar z'}2-\frac{|z|^2}4-\frac{|z'|^2}2\nonumber\\
 &=\frac{|z|^2+z\bar w}2-\frac{|z|^2}4
 -\frac{|z|^2+z\bar w+\bar z w+|w|^2}2\nonumber\\
 &=-\frac{|z|^2}4-\frac{\bar z w}2-\frac{|w|^2}2 .
\end{align}
The two terms in $z\bar w$ have cancelled. Hence
\begin{equation}
 (K\phi)(z)=-\frac{e^{-|z|^2/4}}{2\pi}\int d^2w\,
 \frac{e^{-|w|^2/2}}{|w|}\,f(z+w)e^{-\bar z w/2}. \label{eq:Kw}
\end{equation}
Write $w=se^{i\theta}$. At fixed $z$ the last two factors form a power series in $w$. Each power $w^k$ with $k>0$ vanishes when integrated over $\theta$, because $\int_0^{2\pi}e^{ik\theta}d\theta=0$. The constant term is $f(z)$, and it gives $2\pi f(z)$. The area element $s\,ds\,d\theta$ cancels the factor $1/s$ of the Coulomb law, so
\begin{equation}
 (K\phi)(z)=-f(z)e^{-|z|^2/4}\int_0^\infty e^{-s^2/2}ds
 =-\sqrt{\frac\pi2}\,\phi(z). \label{eq:lemma}
\end{equation}
The polynomials times the Gaussian span the level, so the result extends to all its orbitals. This proves the lemma.

The equality holds at each point, before any projection. Exchange with the filled level therefore does not mix a lowest-level orbital with higher levels. The filled determinant solves the Hartree--Fock equations even when higher levels are admitted. This does not make it an exact state there, because pairs of electrons can still be excited by the interaction.

Equation~(\ref{eq:hole}) gives the physical picture. An electron is surrounded by a deficit of equal spins with density $e^{-s^2/2}/(2\pi)$, whose integral is one electron. The potential energy of the electron in this deficit is
\begin{equation}
 -\int_0^\infty 2\pi s\,ds\,\frac1s\,\frac{e^{-s^2/2}}{2\pi}
 =-\sqrt{\frac\pi2}.
\end{equation}
The exchange energy of the whole layer is half this amount per electron, since each pair is counted once. Removing one electron costs the full amount, since all its pairs are lost.

\subsection{From orbital energy to many-body gap}

Take a finite layer with the $M$ orbitals $m=0,\ldots,M-1$ for each spin. Define the direct and exchange integrals
\begin{align}
 D_{mk}&=\iint \frac{|\phi_m(z)|^2|\phi_k(z')|^2}{|z-z'|}\,d^2z\,d^2z',\\
 X_{mk}&=\iint \frac{\bar\phi_m(z)\phi_k(z)\bar\phi_k(z')\phi_m(z')}
 {|z-z'|}\,d^2z\,d^2z',
\end{align}
for which $D_{mm}=X_{mm}$. The background gives orbital $m$ the energy $U_m=-\sum_kD_{mk}$.

\paragraph{Lemma 3.} If the removed $\uparrow$ electron and the added $\downarrow$ electron have the same $m$, the states in Eq.~(\ref{eq:def}) are exact eigenstates of the projected Hamiltonian, and
\begin{equation}
 \Delta_m=|g|\mu_BB+\sum_{k=0}^{M-1}X_{mk}. \label{eq:second}
\end{equation}

\paragraph{Proof.} The Hamiltonian conserves the numbers of both spins and the total angular momentum. With $M$ electrons of spin $\uparrow$ there is one state. With one $\uparrow$ electron missing there are $M$ states, and each has a different angular momentum. The same is true with the $\uparrow$ level full and one $\downarrow$ electron present. A state that is alone in its sector is an eigenstate, so its energy is its expectation value.

Let $\varepsilon_\uparrow,\varepsilon_\downarrow$ be the one-electron energies without interaction. The added $\downarrow$ electron has a direct interaction with each $\uparrow$ electron, but no exchange:
\begin{equation}
 E(N+1)-E(N)=\varepsilon_\downarrow+U_m+\sum_kD_{mk}=\varepsilon_\downarrow .
\end{equation}
Removing the $\uparrow$ electron loses its direct and exchange terms:
\begin{equation}
 E(N-1)-E(N)=-\varepsilon_\uparrow-U_m-\sum_k(D_{mk}-X_{mk})
 =-\varepsilon_\uparrow+\sum_kX_{mk}.
\end{equation}
The term $k=m$ is harmless because $D_{mm}-X_{mm}=0$. Adding the two lines and using $\varepsilon_\downarrow-\varepsilon_\uparrow=|g|\mu_BB$ proves the lemma.

\paragraph{Proof of the theorem.} At fixed $m$ let $M\to\infty$. The sum over $k$ builds the projector, so $\sum_kX_{mk}=-\langle\phi_m|K|\phi_m\rangle$. By Lemma~2 this is $\sqrt{\pi/2}$, whatever the value of $m$. Restoring $E_C$ gives Eq.~(\ref{eq:theorem}).

\subsection{The orbital sum done explicitly}

The case $m=0$ can be summed without Lemma~2. For complex $\alpha,\beta$ the Gaussian integral is $\int d^2z\,e^{-|z|^2/2+\alpha z+\beta\bar z}=2\pi e^{2\alpha\beta}$. Let $q$ also denote the complex number $q_x+iq_y$, so that $\mathbf q\cdot\mathbf r=(\bar qz+q\bar z)/2$. With $\alpha=t-i\bar q/2$ and $\beta=-iq/2$,
\begin{equation}
 \int d^2z\,e^{tz}e^{-|z|^2/2-i\mathbf q\cdot\mathbf r}
 =2\pi e^{-iqt-|q|^2/2}.
\end{equation}
The coefficient of $t^k/k!$ is $2\pi(-iq)^ke^{-|q|^2/2}$. After division by the norms, the Fourier transform of $\bar\phi_0\phi_k$ has squared modulus $(q^2/2)^ke^{-q^2}/k!$, where $q$ is now the magnitude. The Coulomb law has the two-dimensional transform $2\pi/q$, so
\begin{align}
 X_{0k}&=\int\frac{d^2q}{(2\pi)^2}\frac{2\pi}q\frac{(q^2/2)^k}{k!}e^{-q^2}\nonumber\\
 &=\int_0^\infty dq\,\frac{(q^2/2)^k}{k!}e^{-q^2}
 =\frac{\Gamma(k+\frac12)}{2^{k+1}k!}.
\end{align}
The binomial series $\sum_k\Gamma(k+\frac12)u^k/k!=\sqrt\pi(1-u)^{-1/2}$ at $u=1/2$ gives
\begin{equation}
 \sum_{k=0}^\infty X_{0k}=\frac{\sqrt\pi}2\sqrt2=\sqrt{\frac\pi2}.
\end{equation}
The first orbital contributes $0.886$, the first five together $1.241$, and the first twenty $1.253314$, which agrees with $\sqrt{\pi/2}$ to the digits shown.

\subsection{The filled state and a uniform spin flip}

Let $\rho(\mathbf r)=\sum_{ab\sigma}\bar\phi_a\phi_b\,c^\dagger_{a\sigma}c_{b\sigma}$ be the projected density and $\rho_0$ the density of one filled spin level. Moving a creation operator through an annihilation operator gives
\begin{equation}
 c^\dagger_{a\sigma}c_{c\sigma}c^\dagger_{b\sigma'}c_{d\sigma'}
 =c^\dagger_{a\sigma}c^\dagger_{b\sigma'}c_{d\sigma'}c_{c\sigma}
 +\delta_{cb}\delta_{\sigma\sigma'}c^\dagger_{a\sigma}c_{d\sigma}.
\end{equation}
In the interaction, the last term sums over $b$ to the projector and equals $\frac12\sqrt{\pi/2}$ per electron in a large layer, by Lemma~2. With the background included, the interaction energy is therefore
\begin{equation}
 H_I=\frac12\iint\frac{[\rho-\rho_0](\mathbf r)\,[\rho-\rho_0](\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^2r\,d^2r'
 -\frac12\sqrt{\frac\pi2}\,\hat N, \label{eq:HI}
\end{equation}
where $\hat N$ is the number of electrons. The first term cannot be negative, because $2\pi/q>0$. It vanishes for the filled state, on which $\rho$ acts as the number $\rho_0$. Within assumptions 2--4 the filled state thus has the lowest interaction energy for its number of electrons, and by assumption 5 also the lowest Zeeman energy.

The density is summed over spin, so it commutes with the total spin-lowering operator $S^-$, and so does $H_I$. The state obtained by applying $S^-$ to the filled level costs $|g|\mu_BB$ and no interaction energy. In this model, with no spin-orbit coupling and one fixed $g$, a uniform spin resonance therefore measures the bare Zeeman energy. The exchange cost appears when the reversed electron is taken away from the hole it left.

\section{Corrections, competing charges and a GaAs layer}

\subsection{Symbols and results taken over}

Lengths are in units of the magnetic length $l$ and interaction energies in units of $E_C=e^2/(4\pi\epsilon_0\epsilon_rl)$. The orbitals $\phi_m$ have angular momentum $m$, and the filled spin is $\uparrow$. The direct and exchange integrals are $D_{mk}$ and $X_{mk}$. The gap is the second difference of energies with one $\uparrow$ electron removed and one $\downarrow$ electron added, and the ideal result is $\Delta=|g|\mu_BB+\sqrt{\pi/2}\,E_C$. Its proof used the interaction $1/s$ at one place, the radial integral after the angular average. Equation~(\ref{eq:HI}) writes the interaction through the density relative to one filled spin level.

\subsection{Other isotropic interactions}

\paragraph{Proposition.} For an isotropic interaction $v(s)$ whose transform is $2\pi F(q)/q$, the exchange contribution is
\begin{equation}
 \Sigma[v]=\int_0^\infty s\,v(s)e^{-s^2/2}ds
 =\int_0^\infty F(q)e^{-q^2/2}dq. \label{eq:general}
\end{equation}

\paragraph{Proof.} Replace $1/|w|$ by $v(|w|)$ in Eq.~(\ref{eq:Kw}). The angular average is unchanged, and the factor $s$ of the area element stays, which gives the first form. The inverse transform is
\begin{equation}
 v(s)=\int\frac{d^2q}{(2\pi)^2}\frac{2\pi F(q)}q e^{i\mathbf q\cdot\mathbf s}
 =\int_0^\infty F(q)J_0(qs)\,dq .
\end{equation}
Insert the series of the Bessel function $J_0$ and use $\int_0^\infty s^{2k+1}e^{-s^2/2}ds=2^kk!$:
\begin{equation}
 \int_0^\infty sJ_0(qs)e^{-s^2/2}ds
 =\sum_{k=0}^\infty\frac{(-1)^k(q/2)^{2k}}{(k!)^2}2^kk!
 =e^{-q^2/2}.
\end{equation}
This gives the second form. For $F=1$ it returns $\sqrt{\pi/2}$.

For an ideal layer at filling one, the single-particle spin gap has been shown to be the Zeeman energy plus $\sqrt{\pi/2}\,E_C$, and the exchange term has been extended to any isotropic interaction. What remains is to use this to estimate the effects of thickness, a gate and level mixing, to treat charges with spin textures, and to put numbers to a GaAs layer at 10 T.
